\section*{Weibull Slope and Lifetime of Large Oxide Areas with Lognormal Cell Scatter}

\section{Definitions and conventions}

A chip contains $N$ oxide cells of equal area under the same constant stress. It fails at the first breakdown of any cell. Given its characteristic lifetime $\eta_i$, cell $i$ survives to time $t$ with probability
\begin{equation}
S_i(t)=\exp\!\left[-\left(\frac{t}{\eta_i}\right)^{\beta}\right],\qquad \beta>0 .
\label{cell}
\end{equation}
At $t=\eta_i$ the failed fraction is $1-e^{-1}=63.2\%$. The slope $\beta$ is common to all cells. The name refers to the Weibull plot of $\ln(-\ln S)$ against $\ln t$, on which (\ref{cell}) is a straight line of slope $\beta$.

The lifetimes vary from cell to cell as
\begin{equation}
\eta_i=\eta_m e^{\sigma z_i},
\label{lognormal}
\end{equation}
where the $z_i$ are independent standard normal variables with density $\varphi(z)=e^{-z^2/2}/\sqrt{2\pi}$. Thus $\eta_m$ is the median cell lifetime and $\sigma$ the standard deviation of $\ln\eta_i$. Such scatter arises if the oxide thickness is normally distributed and $\ln\eta$ is linear in thickness over the range of the scatter. Given the lifetimes, the cells break independently. An overbar denotes the average over $z$.

The result to be shown is that, for large $N$, the population of chips has the same slope $\beta$ and the characteristic lifetime
\begin{equation}
\eta_{\rm chip}=\eta_m N^{-1/\beta}e^{-\beta\sigma^2/2}.
\label{result}
\end{equation}
The factor $N^{-1/\beta}$ is ordinary area scaling. The exponential is the shortening due to scatter, at fixed $N$, $\beta$ and $\eta_m$.

\section{One chip with given cells}

A chip survives if every cell survives, so the probabilities (\ref{cell}) multiply and their exponents add:
\begin{equation}
S(t|\{\eta_i\})=\prod_{i=1}^{N}S_i(t)
=\exp\!\left[-t^\beta\sum_{i=1}^{N}\eta_i^{-\beta}\right].
\label{product}
\end{equation}
This is a Weibull law of slope $\beta$ with characteristic lifetime
\begin{equation}
\eta_c=\left(\sum_{i=1}^{N}\eta_i^{-\beta}\right)^{-1/\beta}.
\label{frozen}
\end{equation}
No large-$N$ limit has been used. A common $\beta$ lets $t^\beta$ be taken out of the sum, and this fixes the slope of each chip. Different chips, however, have different $\eta_c$, and a mixture of Weibull laws need not be a Weibull law. Large $N$ is needed to make the chips alike.

\section{The average over cells}

Define the relative breakdown rate of a cell and the combined scatter parameter by
\begin{equation}
k_i=\left(\frac{\eta_m}{\eta_i}\right)^\beta=e^{-sz_i},\qquad s=\beta\sigma .
\label{rate}
\end{equation}
For any real $a$, completing the square gives
\begin{align}
\overline{e^{-az}}
&=\frac1{\sqrt{2\pi}}\int_{-\infty}^{\infty}e^{-z^2/2-az}\,dz\nonumber\\
&=e^{a^2/2}\frac1{\sqrt{2\pi}}\int_{-\infty}^{\infty}e^{-(z+a)^2/2}\,dz
=e^{a^2/2}.
\label{gauss}
\end{align}
The choices $a=s$ and $a=2s$ give the first two moments of $k$:
\begin{equation}
m_1=\overline{k}=e^{s^2/2},\quad
m_2=\overline{k^2}=e^{2s^2},\quad
R\equiv\frac{m_2}{m_1^2}=e^{s^2}.
\label{moments}
\end{equation}

The sum in (\ref{frozen}) is $\eta_m^{-\beta}\sum_i k_i$. By the law of large numbers, $\sum_i k_i/(Nm_1)$ tends to one, so that
\begin{equation}
\eta_c\to\eta_m(Nm_1)^{-1/\beta}
=\eta_mN^{-1/\beta}e^{-s^2/(2\beta)} .
\label{limit}
\end{equation}
Since $s^2/(2\beta)=\beta\sigma^2/2$, this is (\ref{result}).

The remaining differences between chips follow from the variance of the sum. The relative variance of one $k_i$ is $(m_2-m_1^2)/m_1^2=R-1$, and that of a sum of $N$ independent terms is $(R-1)/N$. When this is small, $\ln(1+\delta)\simeq\delta$ turns the relative deviation of the sum into a deviation of its logarithm. The power $-1/\beta$ in (\ref{frozen}) then gives
\begin{equation}
\operatorname{std}(\ln\eta_c)\simeq\frac1\beta\sqrt{\frac{R-1}{N}} .
\label{spread}
\end{equation}

\section{The population of chips}

\subsection{Bounds on the survival}

A lifetime test samples many chips, so (\ref{product}) must be averaged over the cell lifetimes. Independence makes the average of the product a product of averages:
\begin{equation}
S_N(t)=L(u)^N,\qquad L(u)=\overline{e^{-uk}},\qquad
u=\left(\frac{t}{\eta_m}\right)^\beta .
\label{population}
\end{equation}
Let
\begin{equation}
x=\left(\frac{t}{\eta_{\rm chip}}\right)^\beta=Nm_1u ,
\label{x}
\end{equation}
where the second form follows from (\ref{limit}). The claimed Weibull law is $S_N=e^{-x}$.

The exponential is convex, so Jensen's inequality gives $L\ge e^{-m_1u}$. Hence $\ln S_N\ge-x$.

For an upper bound, consider $h(y)=1-y+y^2/2-e^{-y}$ at $y\ge0$. Here $h(0)=0$ and $h'(y)=e^{-y}-1+y\ge0$, so $h\ge0$. With $y=uk$, averaging gives $L\le1-m_1u+m_2u^2/2$. Since $\ln L\le L-1$,
\begin{equation}
\ln S_N\le N\left(-m_1u+\frac{m_2u^2}{2}\right)
=-x+\frac{R\,x^2}{2N},
\label{upper}
\end{equation}
where $u=x/(Nm_1)$ was inserted. Together,
\begin{equation}
0\le x+\ln S_N\le\frac{e^{\beta^2\sigma^2}x^2}{2N}.
\label{survivalbound}
\end{equation}
At a fixed failed fraction $x$ is of order one, and the right side vanishes as $N$ grows.

\subsection{Bounds on the slope}

Closeness of two curves does not by itself make their derivatives close, so the slope needs its own argument. Put $G(u)=-\ln L(u)$. Then $-\ln S_N=NG$, and $d\ln u=\beta\,d\ln t$ gives the local slope
\begin{equation}
b=\frac{d\ln(-\ln S_N)}{d\ln t}=\beta\,\frac{uG'(u)}{G(u)} .
\label{slope}
\end{equation}
The second derivative of $G$ is
\begin{equation}
G''=-\left[\frac{L''}{L}-\left(\frac{L'}{L}\right)^2\right]\le0,
\label{concave}
\end{equation}
because the bracket is the variance of $k$ in the distribution weighted by $e^{-uk}$. So $G'$ does not increase with $u$. With $G(0)=0$,
\begin{equation}
G(u)=\int_0^uG'(v)\,dv\ge uG'(u),
\label{area}
\end{equation}
and therefore $b\le\beta$.

For the lower bound, $e^{-uk}\ge1-uk$ gives
\begin{equation}
-L'=\overline{ke^{-uk}}\ge m_1-m_2u .
\label{Lprime}
\end{equation}
If the right side is positive, then $L\le1$ implies $G'=-L'/L\ge m_1-m_2u$. If it is not, the same inequality holds because $G'\ge0$. Jensen's inequality also gives $0<G\le m_1u$ for $u>0$. If $m_1-m_2u$ is positive, dividing it by this largest possible $G/u$ bounds the ratio in (\ref{slope}) from below; otherwise the bound is zero or negative and holds trivially. Since $m_2u/m_1=Rx/N$,
\begin{equation}
1-\frac{e^{\beta^2\sigma^2}x}{N}\le\frac b\beta\le1 .
\label{slopebound}
\end{equation}
This proves that the slope is preserved as $N\to\infty$ at any fixed failed fraction below one.

For $x$ of order one, the bounds are tight when $N\gg e^{\beta^2\sigma^2}$, not merely when $N\gg1$. For $\beta\sigma=4$ the exponential is about $9\times10^6$, and even ten million independent cells would not make the bounds tight. This condition is sufficient; the bounds do not show that the Weibull law fails when it is not met. For $\beta\sigma=4$ and $N=10^7$, numerical averaging of (\ref{population}) at $x=1$ gives $b/\beta=0.987$, while (\ref{slopebound}) guarantees only $0.11$.

\subsection{The first finite-size correction}

All moments of $k$ are finite, so $L$ can be expanded to second order in $u$:
\begin{align}
\ln L&=\ln\!\left(1-m_1u+\tfrac12m_2u^2+O(u^3)\right)\nonumber\\
&=-m_1u+\tfrac12(m_2-m_1^2)u^2+O(u^3).
\label{expand}
\end{align}
The term $-m_1^2u^2/2$ comes from $\ln(1+y)=y-y^2/2+\cdots$. Multiplication by $-N$ and use of (\ref{x}) give
\begin{equation}
-\ln S_N=x-\frac{R-1}{2N}x^2+O(N^{-2}) .
\label{correction}
\end{equation}
At 63.2\% failed the left side is one, hence $x=1+(R-1)/(2N)$ to this order. Because $t=\eta_{\rm chip}x^{1/\beta}$, the population lifetime is
\begin{equation}
\eta_N=\eta_{\rm chip}\left[1+\frac{R-1}{2N\beta}+O(N^{-2})\right].
\label{finite}
\end{equation}
Taking $x\,d/dx$ of the logarithm of (\ref{correction}) gives $b/\beta=1-(R-1)x/(2N)+O(N^{-2})$. For $\sigma>0$, a population of chips with large but finite $N$ thus has a slightly longer lifetime and a slightly smaller slope than the limiting law.

\section{Why the lifetime shortens}

The chip adds rates, not lifetimes. A cell with $z=-1$ gains more rate than a cell with $z=+1$ loses. The normalized rate-weighted density is
\begin{equation}
\frac{\varphi(z)e^{-sz}}{m_1}=\varphi(z+s),
\label{shift}
\end{equation}
by the square completed in (\ref{gauss}). It has the original width, but its mean is $z=-s$. The mean of $\ln\eta$ seen by the breakdown process is therefore lower by $\sigma s=\beta\sigma^2$.

Given the cells, (\ref{cell}) assigns cell $i$ the instantaneous failure rate $\beta t^{\beta-1}\eta_i^{-\beta}$. The ratios of these rates do not depend on time, so cell $i$ is the first to fail with probability $k_i/\sum_jk_j$. For large $N$, the share of first breakdowns in cells weaker than the median is
\begin{equation}
\int_{-\infty}^{0}\varphi(z+s)\,dz=\Phi(\beta\sigma),
\label{weak}
\end{equation}
where $\Phi$ is the normal distribution function. For moderate $\beta\sigma$ the shortening is thus a shift of the whole contributing population, not the work of a few extreme cells.

The size of the shortening depends on the reference. From (\ref{gauss}) with $a=-\sigma$, the arithmetic mean lifetime is $\overline\eta=\eta_me^{\sigma^2/2}$. Relative to a uniform chip whose cells all have this mean lifetime, the factor is
\begin{equation}
\frac{\eta_{\rm chip}}{\overline\eta N^{-1/\beta}}
=e^{-(\beta+1)\sigma^2/2}.
\label{meanfactor}
\end{equation}
For small scatter, the factor relative to the median is $1-\beta\sigma^2/2$ to leading order. The loss is quadratic in $\sigma$ because the linear gains and losses cancel.

The choice of cell size needs care. If a cell of uniform quality is divided into $q$ equal parts, each part has lifetime $\eta_iq^{1/\beta}$, and the $q$ terms $(\eta_iq^{1/\beta})^{-\beta}$ again add to $\eta_i^{-\beta}$. Equation (\ref{frozen}) is unchanged. The parts share one random quality, however, so the $N$ in the bounds remains the number of independent regions.

\section{The opposite case: scatter shared by a chip}

Suppose instead that all cells of a chip have one common random $\eta$. Then
\begin{equation}
S_{\rm shared}(t)=\overline{\exp[-N(t/\eta)^\beta]}=L(Nu).
\label{shared}
\end{equation}
Increasing $N$ rescales time and leaves the shape of the curve unchanged. The slope at a given failed fraction is that of a population of single cells, for every area. By (\ref{area}) it does not exceed $\beta$, and for $\sigma>0$ and $t>0$ it is smaller, since the variance in (\ref{concave}) is then positive.

This also shows which slope is preserved in the independent case. It is the slope of a cell of given quality, not the apparent slope of many small capacitors. When a large chip fails, $u$ is of order $1/N$, so the chip probes the early tail of the single-cell population. There $uG'/G\to1$, and the slope $\beta$ reappears.

\section{Worked example}

Consider a gate oxide of 2.5 nm SiO$_2$ under accelerated constant-voltage stress at about 125~$^\circ$C. Take $\beta=1.5$, a thickness scatter of 0.05 nm between cells of 1 $\mu$m$^2$, and a sensitivity of $\ln\eta$ to thickness of 12 nm$^{-1}$. Then $\sigma=12\times0.05=0.60$ and $\beta\sigma=0.90$. The median cell lifetime is set at $10^7$ s. A gate area of 0.1 cm$^2$ contains $N=10^7$ cells.

Without scatter,
\begin{equation}
\eta_mN^{-1/\beta}=10^7\times2.154\times10^{-5}\ {\rm s}=215\ {\rm s}.
\label{uniform}
\end{equation}
The scatter factor is $e^{-1.5\times0.36/2}=e^{-0.27}=0.763$, so
\begin{equation}
\eta_{\rm chip}=215\times0.763\ {\rm s}=164\ {\rm s}=2.7\ {\rm min}.
\label{number}
\end{equation}
The lifetime is 24\% shorter than that of a uniform chip with the median cell lifetime, and 36\% shorter than that of one with the mean cell lifetime. Because the slope is preserved, early percentiles shift by the same factor. The time to 1\% failed is $164\,[-\ln0.99]^{1/1.5}=7.7$ s, against 10.0 s without scatter.

Here $R=e^{0.81}=2.25$. Equation (\ref{finite}) gives a relative finite-size shift of $4\times10^{-8}$, and (\ref{spread}) a chip-to-chip standard deviation of $2.4\times10^{-4}$ in $\ln\eta_c$. Numerical averaging of (\ref{population}) gives a slope of 1.500000 at 0.1\%, 63.2\% and 99\% failed. The rate-weighted mean thickness is $0.9\times0.05=0.045$ nm below the average, and 82\% of first breakdowns fall in cells weaker than the median.

In a direct simulation of 10\,000 chips with 2000 cells each, every cell received a random breakdown time and the earliest was kept. A maximum-likelihood Weibull fit gave a slope of 1.504 and a lifetime of $4.75\times10^4$ s; (\ref{result}) gives $4.81\times10^4$ s for this smaller $N$. The 1.2\% difference is 1.7 times the sampling standard error of 0.7\% for this many chips, and far smaller than the 24\% effect of scatter.

Single-cell capacitors from the same population have a 63.2\% lifetime of $1.03\times10^7$ s but a local slope there of only 1.10. Scaling this lifetime to the chip with $N^{-1/1.10}$, using the unrounded slope, predicts 4.6 s. This is too short by a factor of about 36 relative to (\ref{number}), since the slope at 63.2\% does not persist into the early tail.

\section{The real case and the neglected effects}

The slope, thickness scatter and sensitivity are round values, meant as roughly typical of such an oxide; the cell lifetime is a choice that places chip failure within minutes. At another voltage, the factor 0.763 carries over if $\beta$ and $\sigma$ do not change. The assumption of a common slope is doubtful for real thin oxides, whose slope becomes smaller as the oxide gets thinner. In the estimates below this moves the chip lifetime from 164 s to a value between 133 and 167 s when the area to which the sensitivity applies lies between 1 $\mu$m$^2$ and the chip area; for a smaller area it is shorter still, 123 s at 0.01 $\mu$m$^2$. Failure here means first breakdown; a circuit that tolerates a soft breakdown needs a different criterion.

To estimate the effect of a varying slope, let it be proportional to local thickness, $\beta_i=\beta(1+\epsilon z_i)$ with $\epsilon=0.05/2.5=0.02$, while (\ref{lognormal}) still gives the lifetime of a 1 $\mu$m$^2$ cell. With $\ell=\ln(t/\eta_m)$, the logarithm of $(t/\eta_i)^{\beta_i}$ is
\begin{equation}
\beta(1+\epsilon z)(\ell-\sigma z)
=\beta\ell-\beta(\sigma-\epsilon\ell)z-\beta\epsilon\sigma z^2 .
\label{variable}
\end{equation}
At chip failure $\ell\simeq-11.2$, so the linear term acts like a scatter $\sigma-\epsilon\ell\simeq0.82$ instead of 0.60. A thin cell has both a shorter lifetime and a flatter slope, and both raise its early failure probability. The full average, including the quadratic term, gives 133 s, which is 19\% below (\ref{number}). The chip slope becomes 1.46, so early percentiles fall further: the time to 1\% failed is 25\% below its common-slope value. For these parameters the slope is nearly preserved, but the shortening relative to the uniform chip grows from 24\% to 38\%. This growth depends on the area to which the sensitivity of 12 nm$^{-1}$ applies, because with a varying slope the sensitivity itself changes with area. If it applies to regions of $10^4$ $\mu$m$^2$ instead of 1 $\mu$m$^2$, with the lifetime of the uniform chip unchanged, the chip lifetime is 153 s; if it applies to the whole chip area, it is 167 s.

The other effects were evaluated one at a time, with the remaining parameters held fixed:
\begin{itemize}
\item If thickness is uniform over patches of 1 mm$^2$, the chip has 10 independent regions. Its lifetime is 4\% longer than (\ref{number}), and its slope at 63.2\% failed is 1.42.
\item An added thickness scatter of 0.02 nm shared by all cells of a chip changes the 63.2\% lifetime by 0.1\%, but lowers the slope there to 1.41 and shortens the time to 1\% failed by 4\%.
\item Cutting the thickness distribution at three standard deviations lengthens the lifetime by 1\%.
\item If half the cells are 5 K hotter and half 5 K colder than 398 K, an Arrhenius lifetime with activation energy 0.7 eV makes the chip lifetime 4\% shorter.
\item With 0.1 extrinsic defects per cm$^2$, randomly placed, about 1\% of chips contain at least one. If such defects break early, the intrinsic time to 1\% failed cannot be used as a prediction for the product.
\end{itemize}

At 63.2\% failed, shared scatter in these estimates mainly changes the slope, patches change slope and lifetime by similar small amounts, and a thickness-dependent slope mainly changes the lifetime when the sensitivity is that of a 1 $\mu$m$^2$ cell, but has little effect on it when the sensitivity is that of an area close to the chip's. Applying (\ref{result}) to a real oxide therefore requires a thickness that is close to normally distributed on its thin side, its standard deviation on the scale of the independent regions, and a correlation length short enough that the chip contains many such regions. The standard deviation alone does not fix the shortening: if the same 0.05 nm comes from 4\% of the cells being 0.25 nm thinner than the rest, the factor is 0.36 instead of 0.763, and if 0.05 nm is the scatter of averages over four independent regions, it is 0.34. If the slope varies with thickness, the area on which the sensitivity was measured must be known too.

\section*{Computed results}
\begin{verbatim}
oxide thickness 2.5 nm, cell scatter 0.05 nm
sensitivity of ln eta to thickness 12.0 1/nm
beta 1.5, sigma 0.600, beta*sigma 0.900
median cell life 1.000e+07 s, mean cell life 1.197e+07 s
cell area 1.0 um2, chip area 0.1 cm2, N 1.000e+07
exp(beta^2 sigma^2) 2.2479
average of (eta/eta_m)^(-beta) 1.49930
area factor N^(-1/beta) 2.1544e-05
chip life without scatter 215.44 s
chip life with scatter, formula 164.47 s
chip life with scatter, quadrature 164.47 s
same in minutes 2.741 min
shortening factor against median 0.7634
shortening factor against mean 0.6376
relative shift on halving the mesh 0.0e+00
chip slope at 0.1% failed 1.500000
chip slope at 63.2% failed 1.500000
chip slope at 99.0% failed 1.500000
time to 1% failed, with scatter 7.659 s
time to 1% failed, without scatter 10.034 s
finite-N relative life shift, example 4.16e-08
N * relative shift at N=1e4: 0.4159, formula 0.4160
chip-to-chip std of ln life 2.36e-04
hazard-weighted thickness offset -0.0450 nm
share of first failures below median 0.8159
simulation: 10000 chips of 2000 cells
  slope 1.5043
  life 4.7508e+04 s, formula 4.8090e+04 s
  share of first failures below median 0.8174
  std of ln life 0.01656, formula 0.01665
single-cell population: life 1.027e+07 s
single-cell population: slope at 63.2% 1.1026
chip life scaled with that slope 4.601 s
all scatter shared in chip: slope 1.1026
neglected effects (life relative to formula):
  slope ~ thickness: life 133.26 s
  slope ~ thickness: ratio 0.8103
  slope ~ thickness: chip slope 1.4642
  patches of 1.0 mm2: number 10
  patches: ratio 1.0397, slope 1.4217
  shared thickness scatter 0.02 nm:
    ratio 1.0012, slope 1.4093
  thickness tail cut at 3 sigma: ratio 1.0103
  temperature 398.0 K, half the cells +5.0 K,
    half -5.0 K, activation energy 0.7 eV:
    ratio 0.9561
  extrinsic defects 0.1 per cm2:
    share of chips affected 0.995 %
\end{verbatim}
